# Capacitance Bounds for a Stadium-Shaped Nanosheet: a program that tests the result

```python
"""Lower bound on the capacitance of a stadium-shaped nanosheet.

Claim: C >= 2 W / int(ds/eps) + 2 pi / int(ds/(eps (R+s))), 0 < s < t.
W: flat length of one face; R: radius of the rounded ends; t: insulator
thickness; s: distance from the sheet; eps(s): relative permittivity.
C is per unit length, in units of the vacuum permittivity unless labelled.
Potential elements bound C from above, stream-function elements from below.
A separate Cartesian boundary-charge calculation checks the capacitance.
Lengths are in nm and energies in eV in the device example.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import zeta


def resistance(s, layers, radius=None):
    """Integral of 1/eps, or of 1/(eps*(radius+s)), from zero to s."""
    total, start = 0.0, 0.0
    for thickness, eps in layers:
        inside = np.clip(s - start, 0.0, thickness)
        if radius is None:
            total = total + inside / eps
        else:
            total = total + np.log1p(inside / (radius + start)) / eps
        start += thickness
    return total


def analytic_bounds(W, R, layers):
    t = sum(layer[0] for layer in layers)
    flat = 2 * W / resistance(t, layers)
    ends = 2 * np.pi / resistance(t, layers, R)
    ceiling = 2 * np.pi / resistance(t, layers, R + W / np.pi)
    return flat, ends, ceiling


def line_matrices(breaks, weight, degree=5):
    """Nodes, weighted stiffness and weighted mass of 1D finite elements."""
    xi = -np.cos(np.pi * np.arange(degree + 1) / degree)
    coef = np.linalg.inv(np.vander(xi, degree + 1, increasing=True))
    q, wq = np.polynomial.legendre.leggauss(degree + 6)
    powers = np.vander(q, degree + 1, increasing=True)
    slopes = np.zeros_like(powers)
    slopes[:, 1:] = powers[:, :-1] * np.arange(1, degree + 1)
    value, slope = powers @ coef, slopes @ coef
    size = degree * (len(breaks) - 1) + 1
    nodes = np.zeros(size)
    K, M = np.zeros((size, size)), np.zeros((size, size))
    for e, (a, b) in enumerate(zip(breaks[:-1], breaks[1:])):
        half = (b - a) / 2
        w = wq * weight(a + half * (1 + q))
        part = slice(e * degree, e * degree + degree + 1)
        nodes[part] = a + half * (1 + xi)
        K[part, part] += slope.T @ (w[:, None] * slope) / half
        M[part, part] += half * value.T @ (w[:, None] * value)
    return nodes, K, M


def layer_function(layers):
    edges = np.cumsum([layer[0] for layer in layers])[:-1]
    values = np.array([layer[1] for layer in layers], dtype=float)
    return lambda s: values[np.searchsorted(edges, s)]


def quarter_matrices(W, R, layers, inverse=False):
    """Energy matrices of the flat and rounded parts of one quadrant."""
    permittivity = layer_function(layers)

    def material(s):
        return 1 / permittivity(s) if inverse else permittivity(s)

    s_breaks, start = [0.0], 0.0
    for thickness, _ in layers:
        fractions = np.array([0.03, 0.15, 0.5, 0.85, 0.97, 1.0])
        s_breaks.extend(start + thickness * fractions)
        start += thickness
    graded = np.r_[0.0, 2.0 ** np.arange(-11, 1)]
    _, Kf, Mf = line_matrices(-W / 2 * graded[::-1], np.ones_like)
    _, Ke, Me = line_matrices(np.pi / 2 * graded, np.ones_like)
    nf, ne = len(Kf), len(Ke)
    s, Ks, Ms = line_matrices(s_breaks, material)
    _, Kr, _ = line_matrices(s_breaks, lambda x: material(x) * (R + x))
    _, _, Mr = line_matrices(s_breaks, lambda x: material(x) / (R + x))

    def product(along, across, before, after):
        padded = np.pad(along, ((before, after), (before, after)))
        return sparse.kron(sparse.csr_matrix(padded),
                           sparse.csr_matrix(across), format="csr")

    flat = product(Mf, Ks, 0, ne - 1) + product(Kf, Ms, 0, ne - 1)
    ends = product(Me, Kr, nf - 1, 0) + product(Ke, Mr, nf - 1, 0)
    return flat, ends, s, nf + ne - 1


def minimum_energy(A, ones, zeros):
    x = np.zeros(A.shape[0])
    x[ones] = 1.0
    free = np.setdiff1d(np.arange(len(x)), np.r_[ones, zeros])
    rows = A[free]
    x[free] = spsolve(rows[:, free].tocsc(), -(rows @ x))
    return x @ (A @ x), x


def element_solution(W, R, layers):
    """Lower and upper numerical C, and energy of true-minus-split field."""
    flat, ends, s, nu = quarter_matrices(W, R, layers)
    grid = np.arange(nu * len(s)).reshape(nu, len(s))
    energy, phi = minimum_energy(flat + ends, grid[:, 0], grid[:, -1])
    t = s[-1]
    profile_flat = 1 - resistance(s, layers) / resistance(t, layers)
    profile_end = 1 - resistance(s, layers, R) / resistance(t, layers, R)
    d_flat = phi - np.tile(profile_flat, nu)
    d_end = phi - np.tile(profile_end, nu)
    excess = 4 * (d_flat @ (flat @ d_flat) + d_end @ (ends @ d_end))
    flat, ends, s, nu = quarter_matrices(W, R, layers, inverse=True)
    dual, _ = minimum_energy(flat + ends, grid[-1], grid[0])
    return 4 / dual, 4 * energy, excess


def boundary_charge_capacitance(W, R, t, m):
    """Cartesian collocation with uniformly charged straight panels."""
    def outline(r):
        x = np.linspace(-W / 2, W / 2, m, endpoint=False)
        a = np.linspace(-np.pi / 2, np.pi / 2, m, endpoint=False)
        bottom = np.c_[x, np.full(m, -r)]
        right = np.c_[W / 2 + r * np.cos(a), r * np.sin(a)]
        half = np.r_[bottom, right]
        return np.r_[half, -half]

    starts, stops = [], []
    for r in (R, R + t):
        points = outline(r)
        starts.append(points)
        stops.append(np.roll(points, -1, axis=0))
    p, q = np.concatenate(starts), np.concatenate(stops)
    middle, length = (p + q) / 2, np.linalg.norm(q - p, axis=1)
    tangent = (q - p) / length[:, None]
    rel = middle[:, None, :] - middle[None, :, :]
    x = rel[:, :, 0] * tangent[:, 0] + rel[:, :, 1] * tangent[:, 1]
    y = abs(rel[:, :, 1] * tangent[:, 0] - rel[:, :, 0] * tangent[:, 1])

    def primitive(a):
        return a * np.log(a * a + y * y) / 2 - a + y * np.arctan2(a, y)

    G = -(primitive(x + length / 2) - primitive(x - length / 2)) / (2 * np.pi)
    voltage = np.r_[np.ones(4 * m), np.zeros(4 * m)]
    charge = np.linalg.solve(G, voltage) * length
    return charge[:4 * m].sum()


# Strict ordering for wide, narrow, blunt and sharp sheets.
shapes = [(0.5, 0.3), (5.0, 0.1), (2.4, 0.4), (10.0, 1.0), (4.0, 10.0)]
shape_results = []
for W, R in shapes:
    layers = [(1.0, 1.0)]
    flat, ends, ceiling = analytic_bounds(W, R, layers)
    low, high, excess = element_solution(W, R, layers)
    split = flat + ends
    assert split < low < high * (1 + 1e-10) and high < ceiling
    assert abs(high - low) < 0.01 * (low - split)
    assert abs(high - split - excess) < 0.01 * excess
    shape_results.append((W, R, split, low, high, ceiling))

# Independent Cartesian calculation; lengths scaled by 2.5.
coarse = boundary_charge_capacitance(6.0, 1.0, 2.5, 60)
fine = boundary_charge_capacitance(6.0, 1.0, 2.5, 120)
boundary_C = (4 * fine - coarse) / 3
reference = shape_results[2]
assert abs(boundary_C - reference[4]) < 0.02 * (reference[4] - reference[2])
assert boundary_C > reference[2]

# Thin-insulator law for the splitting error.
coefficient = 31 * zeta(5) / (2 * np.pi ** 5)
thin_ratios = []
for a in (0.04, 0.02):
    _, _, excess = element_solution(20.0, 1 / a, [(1.0, 1.0)])
    thin_ratios.append(excess / (coefficient * a * a))
thin_limit = 2 * thin_ratios[1] - thin_ratios[0]
assert abs(thin_limit - 1) < 0.005

# Device example: rough typical silicon nanosheet values.
W, R, V, temperature = 20.0, 2.5, 0.5, 300.0
layers = [(1.0, 3.9), (2.0, 20.0)]
t, T = sum(layer[0] for layer in layers), 2 * R
unit = const.epsilon_0 * 1e9  # F/m converted to fF/um
flat, ends, ceiling = analytic_bounds(W, R, layers)
split = flat + ends
width_results = []
for width in (5.0, 20.0, 40.0):
    low, high, excess = element_solution(width, R, layers)
    f, c, top = analytic_bounds(width, R, layers)
    assert f + c < low < high * (1 + 1e-10) and high < top
    assert abs(high - low) < 0.01 * excess
    assert abs(high - f - c - excess) < 0.01 * excess
    width_results.append((width, low, high, excess))
assert abs(width_results[2][3] / width_results[1][3] - 1) < 1e-3
_, low, high, excess = width_results[1]

# Quantum charge across the flat sheet, with its surface band edge at zero.
kinetic = const.hbar ** 2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
coulomb = const.e / const.epsilon_0 * 1e9  # V nm
kT = const.k * temperature / const.e
eps_si = 11.7
ladders = [(2, 0.916, 0.19), (4, 0.19, np.sqrt(0.19 * 0.916))]
points = 120
step = T / (points + 1)
laplace = (2 * np.eye(points) - np.eye(points, k=1)
           - np.eye(points, k=-1)) / step ** 2


def quantum_sheet(n):
    """Fermi energy and Hartree potential at sheet density n in nm^-2."""
    U = np.zeros(points)
    for _ in range(500):
        levels, states, dos = [], [], []
        for valleys, m_across, m_plane in ladders:
            E, psi = np.linalg.eigh(kinetic / m_across * laplace + np.diag(U))
            levels.extend(E[:15])
            states.append(psi[:, :15])
            dos.extend([valleys * m_plane / (2 * np.pi * kinetic)] * 15)
        E, dos = np.array(levels), np.array(dos)

        def occupation(mu):
            return dos * kT * np.logaddexp(0, (mu - E) / kT)

        mu = brentq(lambda z: occupation(z).sum() - n, -3, 5, xtol=1e-13)
        density = np.hstack(states) ** 2 @ occupation(mu) / step
        target = np.linalg.solve(laplace, coulomb / eps_si * density)
        change = np.max(abs(target - U))
        if change < 1e-9:
            return mu, target
        U += 0.3 * (target - U)
    raise RuntimeError("Schroedinger-Poisson iteration did not converge")


# Dilute limit against the analytic hard-wall spectrum.
dilute = 1e-5
partition = 0.0
for valleys, m_across, m_plane in ladders:
    E = kinetic / m_across * (np.pi * np.arange(1, 16) / T) ** 2
    partition += valleys * m_plane / (2 * np.pi * kinetic) \
        * kT * np.exp(-E / kT).sum()
assert abs(quantum_sheet(dilute)[0] - kT * np.log(dilute / partition)) < 1e-3

inverse_oxide = coulomb * resistance(t, layers) / 2
n = V / inverse_oxide
fermi, hartree = quantum_sheet(n)
assert abs(hartree[0] / step / (coulomb * n / (2 * eps_si)) - 1) < 0.01
dn = 0.02 * n
fermi_slope = (quantum_sheet(n + dn)[0] - quantum_sheet(n - dn)[0]) / (2 * dn)
quantum_ratio = inverse_oxide / (inverse_oxide + fermi_slope)

# Fields in the split model at the inner side of each layer, in MV/cm.
fields, start = [], 0.0
for thickness, eps in layers:
    fields.append((10 * V / (eps * resistance(t, layers)),
                   10 * V / (eps * (R + start) * resistance(t, layers, R))))
    start += thickness

# Rough WKB leakage from the Fermi level through the flat faces.
barriers, masses = (3.1, 1.5), (0.5, 0.2)
action, start = 0.0, 0.0
for (thickness, _), barrier, mass in zip(layers, barriers, masses):
    def decay(s, barrier=barrier, mass=mass):
        drop = V * resistance(s, layers) / resistance(t, layers)
        return 2 * np.sqrt(mass * max(barrier - fermi - drop, 0) / kinetic)
    action += quad(decay, start, start + thickness)[0]
    start += thickness
speed = np.pi * const.hbar / (0.916 * const.m_e * T * 1e-9)
hits = speed / (T * 1e-9)  # both faces counted
leakage = const.e * n * 1e18 * hits * np.exp(-action) / 1e4

# Slowest source/drain disturbance along an empty, wide sheet.
stack = [(R, eps_si)] + layers
_, K, M = line_matrices([0, R / 2, R, R + 1, R + t], layer_function(stack))
decay_length = 1 / np.sqrt(eigh(K[:-1, :-1], M[:-1, :-1],
                                eigvals_only=True)[0])

print("SHAPE TESTS: t=1, eps=1; C in units of eps0")
print("W/t, R/t, split, numerical low, numerical high, ceiling")
for row in shape_results:
    print("%.1f %.1f %.6f %.6f %.6f %.6f" % row)
print(f"Boundary-charge C for W/t=2.4, R/t=0.4: {boundary_C:.5f} eps0")
print(f"Thin-law coefficient: {coefficient:.6f} (dimensionless)")
print("Error / thin law at t/R=0.04, 0.02: %.5f, %.5f" % tuple(thin_ratios))
print(f"Extrapolated ratio at t/R=0: {thin_limit:.5f}")
print("DEVICE EXAMPLE")
print(f"Flat length W: {W:.1f} nm; end radius R: {R:.1f} nm")
print(f"Sheet thickness: {T:.1f} nm; overall width: {W + T:.1f} nm")
print("SiO2: %.1f nm, relative permittivity %.1f" % layers[0])
print("HfO2: %.1f nm, relative permittivity %.1f" % layers[1])
print(f"Insulator voltage: {V:.2f} V; temperature: {temperature:.0f} K")
print(f"Flat int ds/eps: {resistance(t, layers):.6f} nm")
print(f"End int ds/(eps(R+s)): {resistance(t, layers, R):.6f}")
print(f"SiO2-equivalent thickness: {3.9 * resistance(t, layers):.4f} nm")
print(f"Flat contribution: {flat * unit:.6f} fF/um")
print(f"End contribution: {ends * unit:.6f} fF/um")
print(f"Split lower bound: {split * unit:.6f} fF/um")
print(f"Numerical lower C: {low * unit:.7f} fF/um")
print(f"Numerical upper C: {high * unit:.7f} fF/um")
print(f"Analytic upper bound: {ceiling * unit:.6f} fF/um")
print(f"Splitting error / C: {100 * excess / high:.4f} percent")
print(f"Analytic bracket width / split: {100*(ceiling/split-1):.3f} percent")
for width, _, _, error in width_results:
    print(f"Error at W={width:.0f} nm: {1000 * error * unit:.5f} aF/um")
print("NEGLECTED EFFECTS")
print("Si mass ratios: 0.916 longitudinal, 0.19 transverse (inputs)")
print(f"Si relative permittivity: {eps_si:.1f} (input)")
print(f"Electron sheet density, both faces: {n * 1e14:.3e} cm^-2")
print(f"Fermi level above surface band edge: {fermi:.4f} eV")
print(f"Flat C with quantum charge / metal-sheet C: {quantum_ratio:.4f}")
print(f"Quantum-charge reduction: {100 * (1 - quantum_ratio):.1f} percent")
print("SiO2 field, flat and end: %.2f, %.2f MV/cm" % fields[0])
print("HfO2 field, flat and end: %.2f, %.2f MV/cm" % fields[1])
print("Rough breakdown inputs: SiO2 10, HfO2 4 MV/cm")
print("Tunnel barriers SiO2, HfO2: %.1f, %.1f eV (rough inputs)" % barriers)
print("Tunnel masses SiO2, HfO2: %.1f, %.1f m_e (rough inputs)" % masses)
print(f"WKB exponent: {action:.2f}")
print(f"Leakage estimate, both flat faces: {leakage:.1e} A/cm^2")
print(f"Source/drain decay length, empty wide sheet: {decay_length:.2f} nm")
print("all tests passed")
```

Running it gives:

```
SHAPE TESTS: t=1, eps=1; C in units of eps0
W/t, R/t, split, numerical low, numerical high, ceiling
0.5 0.3 5.284953 5.372311 5.372311 5.434224
5.0 0.1 12.620292 12.887694 12.887694 13.527584
2.4 0.4 9.815462 9.895362 9.895362 10.132236
10.0 1.0 29.064720 29.089718 29.089718 29.312630
4.0 10.0 73.923549 73.924026 73.924026 73.928951
Boundary-charge C for W/t=2.4, R/t=0.4: 9.89536 eps0
Thin-law coefficient: 0.052521 (dimensionless)
Error / thin law at t/R=0.04, 0.02: 0.96139, 0.98035
Extrapolated ratio at t/R=0: 0.99932
DEVICE EXAMPLE
Flat length W: 20.0 nm; end radius R: 2.5 nm
Sheet thickness: 5.0 nm; overall width: 25.0 nm
SiO2: 1.0 nm, relative permittivity 3.9
HfO2: 2.0 nm, relative permittivity 20.0
Insulator voltage: 0.50 V; temperature: 300 K
Flat int ds/eps: 0.356410 nm
End int ds/(eps(R+s)): 0.108874
SiO2-equivalent thickness: 1.3900 nm
Flat contribution: 0.993707 fF/um
End contribution: 0.510980 fF/um
Split lower bound: 1.504687 fF/um
Numerical lower C: 1.5065510 fF/um
Numerical upper C: 1.5065510 fF/um
Analytic upper bound: 1.518721 fF/um
Splitting error / C: 0.1237 percent
Analytic bracket width / split: 0.933 percent
Error at W=5 nm: 1.84061 aF/um
Error at W=20 nm: 1.86385 aF/um
Error at W=40 nm: 1.86385 aF/um
NEGLECTED EFFECTS
Si mass ratios: 0.916 longitudinal, 0.19 transverse (inputs)
Si relative permittivity: 11.7 (input)
Electron sheet density, both faces: 1.551e+13 cm^-2
Fermi level above surface band edge: 0.1967 eV
Flat C with quantum charge / metal-sheet C: 0.7568
Quantum-charge reduction: 24.3 percent
SiO2 field, flat and end: 3.60, 4.71 MV/cm
HfO2 field, flat and end: 0.70, 0.66 MV/cm
Rough breakdown inputs: SiO2 10, HfO2 4 MV/cm
Tunnel barriers SiO2, HfO2: 3.1, 1.5 eV (rough inputs)
Tunnel masses SiO2, HfO2: 0.5, 0.2 m_e (rough inputs)
WKB exponent: 20.52
Leakage estimate, both flat faces: 4.8e-02 A/cm^2
Source/drain decay length, empty wide sheet: 3.67 nm
all tests passed
```
